# Linear magnetoresistance from Fermi-surface corners and its quadratic low-field limit: verification in Python

```python
"""
Linear magnetoresistance of a Fermi contour with corners, and its B^2 cutoff.
Result under test, for a regular polygon contour with uniform speed v and time tau:
  sharp corners            d(rho)/rho0 = (1 - cos phi) lam / p            for lam << p
  corners of radius r      d(rho)/rho0 = phi f lam^2 / (r p^2)     for lam << phi r, f
  crossing of the two laws lam* = r (1 - cos phi) p / (phi f)
phi = velocity turn per corner, p = contour length per corner, f = p - phi r = flat
length, lam = e B l / hbar = k-space path per relaxation time, l = v tau.
G = (sigma_xx + i sigma_xy) / sigma0, so that rho_xx / rho0 = Re(1/G).
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq

SQUARE, HEXAGON = math.pi / 2, math.pi / 3


def rounded_response(lam, r, p, phi):
    """Derived closed form of G for a polygon with circular corners."""
    arc = phi * r
    flat = p - arc
    chi = np.exp(-1j * phi)
    g_arc = 1 / (1 + 1j * lam / r)
    w = 1j * lam / r * g_arc
    q_arc, q_flat = math.exp(-arc / lam), math.exp(-flat / lam)
    start = -w * (1 - chi * q_arc) / (1 - chi * q_arc * q_flat)
    return (flat + lam * start * (1 - q_flat) + arc * g_arc
            + (w + start * q_flat) * lam * g_arc * (1 - chi * q_arc)) / p


def sharp_response(lam, p, phi):
    """Derived closed form of G for a polygon with sharp corners."""
    q, chi = math.exp(-p / lam), np.exp(-1j * phi)
    return 1 - lam / p * (1 - q) * (1 - chi) / (1 - chi * q)


def magnetoresistance(G):
    return (1 / G).real - 1


def quadratic_law(lam, r, p, phi):
    return phi * (p - phi * r) * lam**2 / (r * p**2)


def linear_law(lam, p, phi):
    return (1 - math.cos(phi)) * lam / p


def crossover(r, p, phi):
    return r * (1 - math.cos(phi)) * p / (phi * (p - phi * r))


def log_slope(lam, r, p, phi):
    h = 1e-3
    up = magnetoresistance(rounded_response(lam * math.exp(h), r, p, phi))
    down = magnetoresistance(rounded_response(lam * math.exp(-h), r, p, phi))
    return math.log(up / down) / (2 * h)


def numerical_response(n, gamma, p, lam, phi):
    """Solve lam dF/ds = n - gamma F cell by cell over one corner period, where
    n and F turn by phi per period; gamma is the local rate in units of 1/tau."""
    step = gamma * (p / len(n)) / lam
    decay, source = np.exp(-step), n / gamma
    gain = -np.expm1(-step)
    particular = np.empty(len(n), complex)
    memory = np.empty(len(n))
    a, q = 0j, 1.0
    for j in range(len(n)):
        particular[j], memory[j] = a, q
        a = a * decay[j] + source[j] * gain[j]
        q = q * decay[j]
    F_start = particular + memory * a / (np.exp(1j * phi) - q)
    F_mean = source + (F_start - source) * gain / step
    return np.mean(np.conj(n) * F_mean) / np.mean(np.abs(n)**2 / gamma)


def arc_corner(p, r, phi, cells=20000):
    s = (np.arange(cells) + 0.5) * p / cells - p / 2
    return np.exp(1j * np.clip(s / r + phi / 2, 0, phi)), s


# ---- Test: orbit in the band eps = hbar v (d(k) - r), direct Chambers sum ----
f_t, r_t = 1.0, 0.3
p_t = f_t + SQUARE * r_t
P_t = 4 * p_t


def distance(x, y):
    return math.hypot(max(abs(x) - f_t / 2, 0), max(abs(y) - f_t / 2, 0))


def band_velocity(x, y, h=1e-5):
    return ((distance(x + h, y) - distance(x - h, y)) / (2 * h),
            (distance(x, y + h) - distance(x, y - h)) / (2 * h))


def k_rate(k):
    vx, vy = band_velocity(k[0], k[1])
    return np.array([-vy, vx])


def rk4(rate, k, h):
    a = rate(k)
    b = rate(k + h / 2 * a)
    c = rate(k + h / 2 * b)
    d = rate(k + h * c)
    return k + h / 6 * (a + 2 * b + 2 * c + d)


N_orbit = 4000
ds = P_t / N_orbit
k = np.array([f_t / 2 + r_t, 0.0])
k_start, orbit, vel = k.copy(), [], []
for _ in range(N_orbit):
    orbit.append(k)
    vel.append(band_velocity(k[0], k[1]))
    k = rk4(k_rate, k, ds)
orbit, vel = np.array(orbit), np.array(vel)
assert np.linalg.norm(k - k_start) < 2e-3
assert np.max(np.abs(np.hypot(vel[:, 0], vel[:, 1]) - 1)) < 1e-4
correlation = np.array([vel.T @ np.roll(vel, m, axis=0) / N_orbit
                        for m in range(N_orbit)])
orbit_error = 0.0
for lam in (0.1, 0.3, 1.0, 5.0):
    kernel = np.exp(-np.arange(N_orbit) * ds / lam)
    kernel[0] = (1 + math.exp(-P_t / lam)) / 2
    kernel *= ds / lam / (1 - math.exp(-P_t / lam))
    sigma = 2 * np.einsum('m,mij->ij', kernel, correlation)
    G = rounded_response(lam, r_t, p_t, SQUARE)
    error = max(abs(np.linalg.inv(sigma)[0, 0] - (1 / G).real),
                abs(sigma[0, 1] - G.imag))
    orbit_error = max(orbit_error, error)
assert orbit_error < 1e-3

# ---- Test: zero-field conductivity weight, sum over the k plane ----
grid = (np.arange(1200) + 0.5) / 600 - 1
X, Y = np.meshgrid(grid, grid, indexing='ij')
DX, DY = np.maximum(abs(X) - f_t / 2, 0), np.maximum(abs(Y) - f_t / 2, 0)
D = np.hypot(DX, DY)
width = 0.02
weight = 1 / (4 * width * np.cosh((D - r_t) / (2 * width))**2)
k_sum = np.sum((DX / np.maximum(D, 1e-12))**2 * weight) / 600**2
assert abs(k_sum / (P_t / 2) - 1) < 2e-3

# ---- Test: high-field saturation equals a purely geometric ratio ----
area = 0.5 * np.sum(orbit[:, 0] * np.roll(orbit[:, 1], -1)
                    - orbit[:, 1] * np.roll(orbit[:, 0], -1))
geometric = np.mean(np.sum(orbit**2, axis=1)) * P_t**2 / (4 * area**2)
assert abs(magnetoresistance(rounded_response(500., r_t, p_t, SQUARE))
           + 1 - geometric) < 2e-3
sharp_saturation = magnetoresistance(sharp_response(500., 1., SQUARE))
assert abs(sharp_saturation - 1 / 3) < 1e-4

# ---- Test: sharp square from its Fourier series; linear law ----
m = 1 + 4 * np.arange(-200000, 200001)
for lam in (0.01, 0.2, 2.0):
    series = np.sum(8 / (np.pi * m)**2 / (1 + 1j * np.pi * m * lam / 2))
    assert abs(series - sharp_response(lam, 1., SQUARE)) < 3e-6
    if lam == 0.01:
        assert abs(magnetoresistance(series) / linear_law(lam, 1., SQUARE) - 1) < 5e-4
flat_n = np.ones(2000, complex)
G = numerical_response(flat_n, np.ones(2000), 1., 0.01, HEXAGON)
two_terms = (linear_law(0.01, 1., HEXAGON)
             - 2 * math.cos(HEXAGON) * (1 - math.cos(HEXAGON)) * 0.01**2)
assert abs(magnetoresistance(G) / two_terms - 1) < 1e-3

# ---- Test: rounded hexagon, and curvature variance on a smooth contour ----
n_hex, _ = arc_corner(1., 0.1, HEXAGON)
ones = np.ones(len(n_hex))
for lam in (0.03, 0.2, 2.0):
    G = numerical_response(n_hex, ones, 1., lam, HEXAGON)
    assert abs(G - rounded_response(lam, 0.1, 1., HEXAGON)) < 1e-5
s = (np.arange(20000) + 0.5) * SQUARE / 20000
smooth_n = np.exp(1j * (s + 0.15 * np.sin(4 * s)))
curvature = 1 + 0.6 * np.cos(4 * s)
G = numerical_response(smooth_n, ones, SQUARE, 0.02, SQUARE)
assert abs(magnetoresistance(G) / (0.02**2 * np.var(curvature)) - 1) < 0.02

# ---- Test: low-field square law with cubic term; shifted linear law ----
for phi in (SQUARE, HEXAGON):
    r, p = 0.05, 1.0
    lam = 0.01 * r
    quad = quadratic_law(lam, r, p, phi)
    exact = magnetoresistance(rounded_response(lam, r, p, phi))
    assert abs(exact - (quad - lam**3 / (r**2 * p))) < 5e-4 * quad
    r, lam = 1e-4, 0.03
    loss = p * (1 - rounded_response(lam, r, p, phi).real)
    shift = r * (2 * math.sin(phi) - phi * (1 + math.cos(phi)))
    assert abs(loss - (lam * (1 - math.cos(phi)) - shift)) < 0.05 * shift


# ---- Test: field of logarithmic slope 3/2 scales with the corner radius ----
def slope_point(r, p, phi):
    return brentq(lambda x: log_slope(x, r, p, phi) - 1.5, 0.02 * r, 20 * r)


scaled = [slope_point(r, 1., SQUARE) / r for r in (1e-3, 2.5e-4)]
assert abs(scaled[0] / scaled[1] - 1) < 0.01


# ---- Test: corner made by two perpendicular bands with coupling (kappa = 1) ----
def two_band_velocity(k):
    _, states = np.linalg.eigh(np.array([[k[0], 1.0], [1.0, k[1]]]))
    return states[:, 1]**2


def two_band_rate(k):
    v = two_band_velocity(k)
    return np.array([-v[1], v[0]])


def gapped_corner(s, kappa):
    x = s / (2 * kappa)
    t = x / np.sqrt(1 + x**2)
    return (1 - t) / 2 + 1j * (1 + t) / 2


K, steps = 60.0, 4000
half = K - 1 / K
h = 2 * half / steps
k, path_v = np.array([-1 / K, -K]), []
for _ in range(steps + 1):
    path_v.append(two_band_velocity(k))
    k = rk4(two_band_rate, k, h)
path_v = np.array(path_v)
s = -half + h * np.arange(steps + 1)
assert np.max(np.abs(path_v[:, 0] + 1j * path_v[:, 1] - gapped_corner(s, 1.))) < 1e-4
turn_loss = np.sum(np.gradient(path_v, h, axis=0)**2) * h
radius_over_kappa = (math.pi / 2) / turn_loss
assert abs(radius_over_kappa / (16 / 3) - 1) < 2e-3

# ---- Test: breakdown probability from the Schroedinger equation (hbar = 1) ----
gap, sweep, T = 0.5, 1.5, 40.0


def hamiltonian(t):
    return np.array([[0, gap], [gap, sweep * t]], complex)


lower = np.linalg.eigh(hamiltonian(-T))[1][:, 0]
final = solve_ivp(lambda t, y: -1j * (hamiltonian(t) @ y), (-T, T), lower,
                  method='DOP853', rtol=1e-8, atol=1e-10).y[:, -1]
upper = np.linalg.eigh(hamiltonian(T))[1][:, 1]
P_break = abs(np.vdot(upper, final))**2
assert abs(P_break - math.exp(-2 * math.pi * gap**2 / sweep)) < 1e-3

# ---- Worked example: square pocket; lengths in nm, wave numbers in 1/nm ----
coupling_meV, speed, side, mfp, temperature = 50.0, 1.0e6, 10.0, 500.0, 4.0
flux = const.hbar / const.e * 1e18
hbar_v = const.hbar * speed / const.e * 1e12
kappa = coupling_meV / hbar_v
radius = 16 * kappa / 3
flat = side - SQUARE * radius
per_tesla = mfp / flux
lam_star = crossover(radius, side, SQUARE)
B_star = lam_star / per_tesla
B_slope = slope_point(radius, side, SQUARE) / per_tesla
sigma0 = const.e**2 * mfp * 4 * side / (4 * math.pi**2 * const.hbar)
B0 = 2 * math.pi * kappa**2 * flux
tau = mfp * 1e-9 / speed

print(f"coupling Delta = {coupling_meV:.0f} meV, speed = {speed:.1e} m/s")
print(f"p = {side:.1f} 1/nm, mean free path = {mfp:.0f} nm, tau = {tau*1e12:.2f} ps")
print(f"hbar v = {hbar_v:.1f} meV nm, kappa = {kappa:.4f} 1/nm")
print(f"effective corner radius r (matches the quadratic loss in sigma_xx) = {radius:.4f} 1/nm, flat f = {flat:.3f} 1/nm")
print(f"hbar/e = {flux:.2f} T nm^2, lam/B = {per_tesla:.4f} 1/(nm T)")
print(f"sheet resistance per layer at B=0 = {1/sigma0:.3f} ohm")
print(f"crossover lam* = {lam_star:.4f} 1/nm, B* = {B_star:.3f} T")
print(f"B* in the limit r << p = {2*radius/math.pi/per_tesla:.3f} T")
print(f"field of logarithmic slope 3/2 = {B_slope:.3f} T")
print(f"slope-3/2 point for r << p: lam/r = {scaled[1]:.4f}")
G1 = rounded_response(per_tesla, radius, side, SQUARE)
print(f"at 1 T: Re G = {G1.real:.5f}, Im G = {G1.imag:.5f}")
print("B (T) | d(rho)/rho0 in %: rounded, B^2 law, linear law, sharp | log slope")
for B in (0.02, 0.05, 0.1, 0.2, B_star, 0.5, 1., 2., 3., 5.):
    lam = B * per_tesla
    mr = magnetoresistance(rounded_response(lam, radius, side, SQUARE))
    print(f"{B:.3f} | {100*mr:.4f}, {100*quadratic_law(lam, radius, side, SQUARE):.4f},"
          f" {100*linear_law(lam, side, SQUARE):.3f},"
          f" {100*magnetoresistance(sharp_response(lam, side, SQUARE)):.3f}"
          f" | {log_slope(lam, radius, side, SQUARE):.3f}")
saturation = magnetoresistance(rounded_response(500 * side, radius, side, SQUARE))
print(f"saturation without breakdown: rounded {100*saturation:.2f} %,"
      f" sharp {100*sharp_saturation:.2f} %")
print(f"breakdown field B0 = {B0:.2f} T")
for B in (1., 2., 5., 20.):
    print(f"breakdown probability at {B:.0f} T = {math.exp(-B0/B):.2e}")

n_arc, s = arc_corner(side, radius, SQUARE)
n_gap = gapped_corner(s, kappa)
hot = 1 + np.exp(-(2 * s / (SQUARE * radius))**2)
print("ratio of d(rho)/rho0 to the uniform model: gapped corner, doubled corner rate")
for B in (0.02, B_star, 2.):
    lam = B * per_tesla
    base = magnetoresistance(rounded_response(lam, radius, side, SQUARE))
    check = magnetoresistance(numerical_response(n_arc, ones, side, lam, SQUARE))
    assert abs(check / base - 1) < 5e-3
    gapped = magnetoresistance(numerical_response(n_gap, ones, side, lam, SQUARE))
    hotspot = magnetoresistance(numerical_response(n_arc, hot, side, lam, SQUARE))
    print(f"  at {B:.3f} T: {gapped/base:.3f}, {hotspot/base:.3f}")
kT = const.k * temperature / const.e * 1e3
omega = 2 * math.pi * 2 * per_tesla / (4 * side) / tau
print(f"kT at {temperature:.0f} K = {kT:.3f} meV, smearing kT/(hbar v) = {kT/hbar_v:.2e} 1/nm")
print(f"at 2 T: cyclotron energy = {const.hbar*omega/const.e*1e3:.3f} meV,"
      f" omega_c tau = {omega*tau:.3f}")
print(f"at 2 T: Landau-level damping exp(-pi/(omega_c tau)) = "
      f"{math.exp(-math.pi/(omega*tau)):.1e}")
warm_mfp = 20.0
print(f"warm sample, mean free path {warm_mfp:.0f} nm: B* = {lam_star*flux/warm_mfp:.2f} T")
print(f"largest orbit-test error in rho/rho0 or sigma_xy/sigma0 = {orbit_error:.1e}")
print(f"two-band orbit: effective r/kappa = {radius_over_kappa:.4f}")
print(f"Schroedinger breakdown test: P = {P_break:.5f},"
      f" formula {math.exp(-2*math.pi*gap**2/sweep):.5f}")
print("all tests passed")
```

Printed output:

```
coupling Delta = 50 meV, speed = 1.0e+06 m/s
p = 10.0 1/nm, mean free path = 500 nm, tau = 0.50 ps
hbar v = 658.2 meV nm, kappa = 0.0760 1/nm
effective corner radius r (matches the quadratic loss in sigma_xx) = 0.4051 1/nm, flat f = 9.364 1/nm
hbar/e = 658.21 T nm^2, lam/B = 0.7596 1/(nm T)
sheet resistance per layer at B=0 = 8.109 ohm
crossover lam* = 0.2754 1/nm, B* = 0.363 T
B* in the limit r << p = 0.340 T
field of logarithmic slope 3/2 = 0.306 T
slope-3/2 point for r << p: lam/r = 0.5852
at 1 T: Re G = 0.93876, Im G = -0.08979
B (T) | d(rho)/rho0 in %: rounded, B^2 law, linear law, sharp | log slope
0.020 | 0.0082, 0.0084, 0.152, 0.152 | 1.972
0.050 | 0.0487, 0.0524, 0.380, 0.380 | 1.920
0.100 | 0.1789, 0.2095, 0.760, 0.760 | 1.821
0.200 | 0.5958, 0.8380, 1.519, 1.519 | 1.638
0.363 | 1.4912, 2.7545, 2.754, 2.750 | 1.445
0.500 | 2.3347, 5.2373, 3.798, 3.786 | 1.347
1.000 | 5.5580, 20.9493, 7.596, 7.494 | 1.160
2.000 | 11.5760, 83.7970, 15.193, 14.267 | 0.937
3.000 | 16.2538, 188.5434, 22.789, 19.598 | 0.726
5.000 | 21.7427, 523.7316, 37.982, 25.968 | 0.416
saturation without breakdown: rounded 27.96 %, sharp 33.33 %
breakdown field B0 = 23.86 T
breakdown probability at 1 T = 4.32e-11
breakdown probability at 2 T = 6.57e-06
breakdown probability at 5 T = 8.46e-03
breakdown probability at 20 T = 3.03e-01
ratio of d(rho)/rho0 to the uniform model: gapped corner, doubled corner rate
  at 0.020 T: 1.084, 0.412
  at 0.363 T: 1.025, 0.561
  at 2.000 T: 1.045, 0.926
kT at 4 K = 0.345 meV, smearing kT/(hbar v) = 5.24e-04 1/nm
at 2 T: cyclotron energy = 0.314 meV, omega_c tau = 0.239
at 2 T: Landau-level damping exp(-pi/(omega_c tau)) = 1.9e-06
warm sample, mean free path 20 nm: B* = 9.07 T
largest orbit-test error in rho/rho0 or sigma_xy/sigma0 = 1.8e-05
two-band orbit: effective r/kappa = 5.3337
Schroedinger breakdown test: P = 0.35093, formula 0.35092
all tests passed
```
